# Square-root growth of height variance on an initially straight Edwards–Wilkinson edge: a program that tests the result

```python
# Result under test: an initially straight infinite edge h(x,t) obeying
#   dh/dt = nu h_xx + eta,  <eta eta'> = 2 D delta(x-x') delta(t-t')
# has variance <h^2> = D sqrt(2 t / (pi nu)).
# nu: relaxation coefficient (nm^2/s), D: noise strength (nm^3/s), t: time (s).
# kappa: line stiffness (eV/nm), mobility: nm^3/(eV s), nu = mobility*kappa.
# Lengths are in nm. Chains and sheets are periodic along the edge,
# except for the pinned chain used for thermal noise.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.special import erf, erfc

nu, D, t = 10.0, 1.0, 30.0
film = 30.0            # resist thickness
grain = 2.0            # noise correlation parameter a
speed = 0.5            # lateral edge speed, nm/s
start_rms, start_length = 1.0, 10.0
window = 1000.0
temperature, tension = 296.0, 0.010   # K, N/m


def variance(time):
    return D * np.sqrt(2 * time / (np.pi * nu))


def covariance(x, time):
    x = abs(x)
    return (variance(time) * np.exp(-x**2 / (8 * nu * time))
            - D * x / (2 * nu) * erfc(x / np.sqrt(8 * nu * time)))


def window_mean_variance(length):
    f = lambda x: (length - x) * covariance(x, t)
    cut = min(length, 150.0)
    total = quad(f, 0, cut)[0]
    if length > cut:
        total += quad(f, cut, length)[0]
    return 2 * total / length**2


def spectrum(k):
    return -D * np.expm1(-2 * nu * k**2 * t) / (nu * k**2)


def ring_relaxation(sites, dx):
    one = np.eye(sites)
    return nu / dx**2 * (2 * one - np.roll(one, 1, 0) - np.roll(one, -1, 0))


def grow_covariance(relax, noise, duration, doublings=16):
    # C(2s) = G(s) C(s) G(s)^T + C(s), started from a short-time series
    dt = duration / 2**doublings
    G = expm(-relax * dt)
    C = noise * (dt * np.eye(len(relax)) - dt**2 * relax)
    history = [C]
    for _ in range(doublings):
        C = G @ C @ G.T + C
        G = G @ G
        history = (history + [C])[-3:]
    return history, G


w2 = variance(t)

# Mode integral against the closed form
mode_w2 = (quad(spectrum, 0, 0.2)[0] + quad(spectrum, 0.2, np.inf)[0]) / np.pi
assert abs(mode_w2 / w2 - 1) < 1e-6

# Real-space chain: variance, exponent, covariance and window mean
dx = 2.0
sites = 300
history, G = grow_covariance(ring_relaxation(sites, dx), 2 * D / dx, t)
times = [t / 4, t / 2, t]
chain = [C[0, 0] for C in history]
for time, value in zip(times, chain):
    assert abs(value / variance(time) - 1) < 3e-3
exponent = np.log(chain[2] / chain[0]) / np.log(4)
assert abs(exponent - 0.5) < 2e-3
C = history[-1]
for lag in (4, 10, 20):
    assert abs(C[0, lag] - covariance(lag * dx, t)) < 2e-3 * w2
block = C[:100, :100].mean()
assert abs(block / window_mean_variance(200.0) - 1) < 3e-3
coarse = grow_covariance(ring_relaxation(150, 4.0), 2 * D / 4.0, t)[0][-1][0, 0]
assert abs(chain[2] - w2) < abs(coarse - w2)
short_lag = 0.01
structure = 2 * (w2 - covariance(short_lag, t))
assert abs(structure / (D * short_lag / nu) - 1) < 1e-3

# Decay of initial roughness under the chain propagator
index = np.arange(sites)
distance = np.abs(index[:, None] - index[None, :])
distance = dx * np.minimum(distance, sites - distance)
K = start_rms**2 * np.exp(-distance**2 / (2 * start_length**2))
start_left = start_rms**2 * start_length / np.sqrt(start_length**2 + 4 * nu * t)
assert abs((G @ K @ G.T)[0, 0] / start_left - 1) < 3e-3

# Sheet of finite depth: its depth average must follow the line law
nx, nz, dxs = 75, 5, 4.0
dz = film / nz
depth = 2 * np.eye(nz) - np.eye(nz, k=1) - np.eye(nz, k=-1)
depth[0, 0] = depth[-1, -1] = 1
sheet = (np.kron(ring_relaxation(nx, dxs), np.eye(nz))
         + np.kron(np.eye(nx), nu / dz**2 * depth))
C_sheet = grow_covariance(sheet, 2 * D * film / (dxs * dz), t)[0][-1]
sheet_mean = C_sheet[:nz, :nz].mean()
assert abs(sheet_mean / w2 - 1) < 3e-3

# Thermal noise: stationary covariance of a pinned chain equals equipartition
kT = constants.k * temperature / constants.e
kappa = tension * film * 1e-9 / constants.e * 1e-9
mobility = nu / kappa
D_thermal = mobility * kT
n = 30
hessian = kappa / dx * (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1))
stationary = solve_continuous_lyapunov(mobility / dx * hessian,
                                       2 * D_thermal / dx * np.eye(n))
assert np.allclose(stationary, kT * np.linalg.inv(hessian), rtol=1e-8)
w2_thermal = kT * np.sqrt(2 * mobility * t / (np.pi * kappa))
assert abs(w2_thermal / (w2 * D_thermal / D) - 1) < 1e-10

# Noise with a finite grain, and the depth modes of the sidewall
reach = np.sqrt(grain**2 + 2 * nu * t)
w2_grain = D * (reach - grain) / (nu * np.sqrt(np.pi))
slope2 = D * (1 / grain - 1 / reach) / (2 * nu * np.sqrt(np.pi))


def depth_mode(number):
    q = number * np.pi / film
    return D / (2 * nu * q) * (erf(q * reach) - erf(q * grain))


def damped_integral(q, power):
    def f(k):
        p2 = k**2 + q**2
        return (-D * np.expm1(-2 * nu * p2 * t) / (nu * p2)
                * np.exp(-p2 * grain**2) * k**power)
    return (quad(f, 0, 0.2)[0] + quad(f, 0.2, 5)[0]) / np.pi


assert abs(damped_integral(0, 0) / w2_grain - 1) < 1e-6
assert abs(damped_integral(0, 2) / slope2 - 1) < 1e-6
for number in (1, 3):
    q = number * np.pi / film
    assert abs(damped_integral(q, 0) / depth_mode(number) - 1) < 1e-6
depth_extra = sum(depth_mode(number) for number in range(1, 61))

# Noise with memory: time-domain formula against coupled mode covariances
memory = grain / speed


def memory_integrand(y):
    u = y**2
    return -np.expm1(-min(u, 2 * t - u) / memory)


w2_memory = D / np.sqrt(np.pi * nu) * (
    quad(memory_integrand, 0, np.sqrt(t))[0]
    + quad(memory_integrand, np.sqrt(t), np.sqrt(2 * t))[0])


def memory_spectrum(k):
    b = nu * k**2
    a = b + 1 / memory
    first = -np.expm1(-2 * b * t) / (2 * b)
    second = (np.exp(-a * t) - np.exp(-2 * b * t)) / (2 * b - a)
    return 2 * D / memory / a * (first - second)


k_split = 1 / np.sqrt(nu * memory)
memory_modes = (quad(memory_spectrum, 0, k_split)[0]
                + quad(memory_spectrum, k_split, np.inf)[0]) / np.pi
assert abs(memory_modes / w2_memory - 1) < 1e-5

# Stochastic runs: linear edge, and both signs of the nonlinear term
rng = np.random.default_rng(7)
runs, cells, dt = 100, 1024, 0.05
linear = np.zeros((runs, cells))
plus, minus = linear.copy(), linear.copy()


def advance(h, strength, kick):
    right, left = np.roll(h, -1, 1), np.roll(h, 1, 1)
    change = nu * dt / dx**2 * (right + left - 2 * h)
    if strength:
        change += strength / 2 * dt * ((right - left) / (2 * dx))**2
    return h + change + kick


for _ in range(round(t / dt)):
    kick = np.sqrt(2 * D * dt / dx) * rng.standard_normal((runs, cells))
    linear = advance(linear, 0.0, kick)
    plus = advance(plus, speed, kick)
    minus = advance(minus, -speed, kick)
per_run = (linear**2).mean(axis=1)
mc, mc_error = per_run.mean(), per_run.std(ddof=1) / np.sqrt(runs)
# 0.02 nm^2 allows for the finite time step and lattice spacing
assert abs(mc - w2) < 4 * mc_error + 0.02
drift = (plus - minus).mean() / 2
change = (((plus - drift)**2 + (minus + drift)**2) / 2 - linear**2).mean(axis=1)
nonlinear = change.mean()
nonlinear_error = change.std(ddof=1) / np.sqrt(runs)
assert abs(nonlinear) + 2 * nonlinear_error < 0.05 * w2

lag_e = brentq(lambda x: covariance(x, t) - w2 / np.e, 0.1, 200)
lost = window_mean_variance(window)
assert 0 < lost < 2 * D * t / window


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def percent(value):
    return 100 * value / w2


show("relaxation coefficient nu", nu, "nm^2/s", 1)
show("noise strength D", D, "nm^3/s", 1)
show("development time t", t, "s", 1)
show("film thickness", film, "nm", 1)
for time, value in zip(times, chain):
    print(f"t = {time:.1f} s: formula {variance(time):.4f},"
          f" chain {value:.4f} nm^2")
show("growth exponent of variance from chain", exponent)
show("mode-integral variance", mode_w2, "nm^2")
show("chain variance, 4 nm spacing", coarse, "nm^2")
show("shift from 4 nm to 2 nm spacing", chain[2] - coarse, "nm^2", 5)
show("depth-averaged sheet variance", sheet_mean, "nm^2")
print(f"stochastic variance: {mc:.4f} +- {mc_error:.4f} nm^2")
show("rms edge roughness", np.sqrt(w2), "nm")
show("three-sigma edge roughness", 3 * np.sqrt(w2), "nm", 3)
show("three-sigma width, two independent edges", 3 * np.sqrt(2 * w2), "nm", 3)
show("lateral scale sqrt(2 nu t)", np.sqrt(2 * nu * t), "nm", 2)
show("lag where covariance falls to 1/e", lag_e, "nm", 2)
show("covariance at 20 nm lag", covariance(20, t), "nm^2")
show("noise grain a", grain, "nm", 1)
show("variance with noise grain", w2_grain, "nm^2")
show("change due to grain", percent(w2_grain - w2), "%", 1)
show("rms slope with noise grain", np.sqrt(slope2))
show("lateral edge speed", speed, "nm/s", 1)
show("noise memory time", memory, "s", 1)
show("variance with noise memory", w2_memory, "nm^2")
show("change due to memory", percent(w2_memory - w2), "%", 1)
show("initial rms roughness", start_rms, "nm", 1)
show("initial covariance length", start_length, "nm", 1)
show("initial variance left at t", start_left, "nm^2")
show("initial part relative to w^2", percent(start_left), "%", 1)
show("extra variance from depth modes, mean over depths", depth_extra, "nm^2")
show("depth part relative to w^2", percent(depth_extra), "%", 1)
show("measurement window", window, "nm", 0)
show("variance lost with window mean", lost, "nm^2")
show("window bound 2Dt/L", 2 * D * t / window, "nm^2")
show("window loss relative to w^2", percent(lost), "%", 1)
print(f"nonlinear change: {nonlinear:.6f} +- {nonlinear_error:.6f} nm^2")
show("nonlinear change relative to w^2", percent(nonlinear), "%", 3)
show("temperature", temperature, "K", 0)
show("interfacial tension", 1000 * tension, "mN/m", 1)
show("thermal energy kT", kT, "eV", 5)
show("line stiffness kappa", kappa, "eV/nm")
show("edge mobility", mobility, "nm^3/(eV s)")
show("thermal noise strength", D_thermal, "nm^3/s")
show("thermal variance", w2_thermal, "nm^2")
show("thermal share of D", 100 * D_thermal / D, "%", 1)
print("checks complete")
```

Running it gives:

```
relaxation coefficient nu: 10.0 nm^2/s
noise strength D: 1.0 nm^3/s
development time t: 30.0 s
film thickness: 30.0 nm
t = 7.5 s: formula 0.6910, chain 0.6898 nm^2
t = 15.0 s: formula 0.9772, chain 0.9764 nm^2
t = 30.0 s: formula 1.3820, chain 1.3814 nm^2
growth exponent of variance from chain: 0.5009
mode-integral variance: 1.3820 nm^2
chain variance, 4 nm spacing: 1.3797 nm^2
shift from 4 nm to 2 nm spacing: 0.00173 nm^2
depth-averaged sheet variance: 1.3797 nm^2
stochastic variance: 1.3848 +- 0.0210 nm^2
rms edge roughness: 1.1756 nm
three-sigma edge roughness: 3.527 nm
three-sigma width, two independent edges: 4.988 nm
lateral scale sqrt(2 nu t): 24.49 nm
lag where covariance falls to 1/e: 23.70 nm
covariance at 20 nm lag: 0.6061 nm^2
noise grain a: 2.0 nm
variance with noise grain: 1.2737 nm^2
change due to grain: -7.8 %
rms slope with noise grain: 0.1138
lateral edge speed: 0.5 nm/s
noise memory time: 4.0 s
variance with noise memory: 1.0180 nm^2
change due to memory: -26.3 %
initial rms roughness: 1.0 nm
initial covariance length: 10.0 nm
initial variance left at t: 0.2774 nm^2
initial part relative to w^2: 20.1 %
extra variance from depth modes, mean over depths: 0.6096 nm^2
depth part relative to w^2: 44.1 %
measurement window: 1000 nm
variance lost with window mean: 0.0589 nm^2
window bound 2Dt/L: 0.0600 nm^2
window loss relative to w^2: 4.3 %
nonlinear change: 0.000122 +- 0.000007 nm^2
nonlinear change relative to w^2: 0.009 %
temperature: 296 K
interfacial tension: 10.0 mN/m
thermal energy kT: 0.02551 eV
line stiffness kappa: 1.8725 eV/nm
edge mobility: 5.3406 nm^3/(eV s)
thermal noise strength: 0.1362 nm^3/s
thermal variance: 0.1883 nm^2
thermal share of D: 13.6 %
checks complete
```
